# Telegraph and 1/f noise under periodically switched bias

## 1. Premises and conventions

An n-channel MOSFET is switched with period $T=1/f_s$ and $\omega_s=2\pi f_s$. It is on for a fraction $D$ of each period and off for the rest, with $0<D<1$. One trap has the state $s=1$ when filled with an electron and $s=0$ when empty. The premises are:

1. An empty trap is filled at the rate $c(t)$ and a filled trap is emptied at the rate $e(t)$, independently of earlier history. The rates take the constant values $c_{on},e_{on}$ in the on phase and $c_{off},e_{off}$ in the off phase. Their sum is $r(t)=c(t)+e(t)$.
2. A filled trap lowers the drain current by $\Delta I$ in the on phase. The drain current in the off phase is set to zero.
3. Transients have died out, so the occupancy $p(t)=\langle s(t)\rangle$ has period $T$.

Let $g(t)=1$ in the on phase and $g(t)=0$ in the off phase. The fluctuation of the current about its periodic mean is
$$i(t)=-\Delta I\,g(t)\,[s(t)-p(t)].$$
Subtracting the periodic mean removes the discrete lines at multiples of $f_s$. Spectra are one-sided, with $\omega=2\pi f$:
$$S(f)=4\int_0^\infty C(\tau)\cos\omega\tau\,d\tau,\qquad C(\tau)=\frac1T\int_0^T\langle i(t)\,i(t+\tau)\rangle\,dt.$$
A bar denotes the average over a period, so that
$$\bar c=Dc_{on}+(1-D)c_{off},\qquad \bar e=De_{on}+(1-D)e_{off},\qquad \bar r=\bar c+\bar e.$$

## 2. Covariance of the trap state

Gain minus loss gives the rate equation
$$\frac{dp}{dt}=c(1-p)-ep=c-rp.\tag{1}$$
Let $q(t')$ be the probability that the trap is filled at $t'\ge t$, given that it was filled at $t$. It obeys the same equation with $q(t)=1$. The difference of the two equations is $d(q-p)/dt'=-r(q-p)$, and therefore
$$q(t+\tau)-p(t+\tau)=[1-p(t)]\exp\left(-\int_t^{t+\tau}r\,dt'\right).$$
Since $\langle s(t)s(t+\tau)\rangle=p(t)\,q(t+\tau)$, the covariance is
$$K(t,t+\tau)=p(t)[1-p(t)]\exp\left(-\int_t^{t+\tau}r\,dt'\right).\tag{2}$$

## 3. Fast switching

Define $\varepsilon=\bar rT$. Fast switching means $\varepsilon\to0$, with the phase rates and $D$ held fixed.

**Occupancy.** By (1), $dp/dt$ lies between $-e$ and $c$, so $|dp/dt|\le r$. Within a period, $p$ therefore varies by at most $\int_0^T r\,dt=\varepsilon$. Periodicity makes the integral of (1) over a period vanish:
$$\bar c=\frac1T\int_0^T r(t)\,p(t)\,dt.$$
Replacing $p(t)$ by its value $p_*$ at any chosen instant changes the right side by at most $\bar r\varepsilon$. Division by $\bar r$ gives $|p_*-\bar c/\bar r|\le\varepsilon$. The limiting occupancy is thus
$$\bar p=\frac{\bar c}{\bar c+\bar e}.\tag{3}$$

**Decay.** Whole periods contribute $\bar r$ times their duration to the exponent in (2). For the remaining part of a period, both the integral of $r$ and $\bar r$ times the duration lie between 0 and $\varepsilon$. The exponent thus differs from $-\bar r\tau$ by at most $\varepsilon$. Hence
$$K\to v\,e^{-\bar r\tau},\qquad v=\bar p(1-\bar p)=\frac{\bar c\,\bar e}{\bar r^2}.\tag{4}$$
The capture and emission rates are averaged separately, and their averages determine both the variance and the decay.

At finite $T$, $K$ is bounded by $\tfrac14e^{\varepsilon}e^{-\bar r\tau}$, which is integrable. The limit may therefore be taken inside the spectral integral at fixed $\omega$.

## 4. Chopping and the baseband spectrum

The current carries the factor $g(t)g(t+\tau)$. Its period average follows from the Fourier series of $g$:
$$G(\tau)=D^2+2\sum_{n=1}^{\infty}a_n\cos n\omega_s\tau,\qquad a_n=\left(\frac{\sin\pi nD}{\pi n}\right)^2.$$
At $\tau=0$, $G=D$, because $g^2=g$. This fixes the total weight of the harmonics:
$$2\sum_{n\ge1}a_n=D(1-D).\tag{5}$$
With $L(\omega)=\int_0^\infty e^{-\bar r\tau}\cos\omega\tau\,d\tau=\bar r/(\bar r^2+\omega^2)$, the covariance (4) gives
$$S=4\Delta I^2v\left\{D^2L(\omega)+\sum_{n\ge1}a_n[L(n\omega_s-\omega)+L(n\omega_s+\omega)]\right\}.$$
For $0\le\omega<\omega_s$, every $L$ in the sum is at most $L(\omega_s-\omega)$. By (5), the ratio of the sum to the first term is bounded by
$$\eta=\frac{1-D}{D}\,\frac{\bar r^2+\omega^2}{\bar r^2+(\omega_s-\omega)^2}.\tag{6}$$
This bound vanishes for $\bar r,\omega\ll\omega_s$. The spectrum well below the switching frequency is then
$$\boxed{S(f)=4\Delta I^2D^2\,\bar p(1-\bar p)\,\frac{\bar r}{\bar r^2+\omega^2}}\tag{7}$$
It is a Lorentzian with corner frequency $\bar r/2\pi$.

## 5. Reduction beyond chopping

For a transistor held in its on state, the same argument without chopping gives $4\Delta I^2v_{on}r_{on}/(r_{on}^2+\omega^2)$, where $v_{on}=c_{on}e_{on}/r_{on}^2$. The ratio of the low-frequency plateaus is
$$\frac{S(0)}{S_{on}(0)}=D^2\,\frac{v}{v_{on}}\,\frac{r_{on}}{\bar r}.\tag{8}$$
The first factor comes from chopping. The other two come from the changed trap statistics.

To find the effect of faster off-state emission, differentiate with respect to $\bar e$ at fixed $\bar c$:
$$\frac{\partial v}{\partial\bar e}=-\frac{\bar p(1-2\bar p)}{\bar r},\qquad
\frac{\partial}{\partial\bar e}\frac{v}{\bar r}=\frac{\bar c(\bar c-2\bar e)}{\bar r^4},\qquad
\frac{\partial(v\bar r)}{\partial\bar e}=\bar p^2.\tag{9}$$
Faster emission raises the corner. It lowers the variance when $\bar p<1/2$ and the plateau when $\bar p<2/3$. The tail at $\omega\gg\bar r$, proportional to $v\bar r$, rises. The benefit therefore lies on the low-frequency side.

## 6. From telegraph noise to 1/f noise

Consider independent traps with equal $\Delta I$, whose rates are all multiplied by a trap-specific factor $\kappa$. Let $\nu\,d\kappa/\kappa$ traps lie in $d\kappa$, between $\kappa_1$ and $\kappa_2$. The common factor leaves $\bar p$ unchanged and replaces $\bar r$ by $\kappa\bar r$. If $\kappa_2\bar r\ll\omega_s$, equation (7) applies to each trap, and summation gives
$$S=4\Delta I^2D^2v\,\nu\int_{\kappa_1}^{\kappa_2}\frac{\bar r\,d\kappa}{\kappa^2\bar r^2+\omega^2}
=\frac{4\Delta I^2D^2v\,\nu}{\omega}\left[\arctan\frac{\kappa_2\bar r}{\omega}-\arctan\frac{\kappa_1\bar r}{\omega}\right].$$
For $\kappa_1\bar r\ll\omega\ll\kappa_2\bar r$, the bracket tends to $\pi/2$, so
$$S(f)=\frac{\nu\,\Delta I^2D^2\,\bar p(1-\bar p)}{f}.\tag{10}$$
The average rate has dropped out. Relative to the steady on state, in the corresponding frequency range, the 1/f noise changes by $D^2v/v_{on}$.

## 7. Forward body bias in the off phase

The source is the potential reference. The p-type body is at the source potential in the on phase and at $+V_F$ in the off phase. Take a uniformly doped body with acceptor density $N_A$, low-level injection, Boltzmann statistics and depletion electrostatics. Carrier densities follow the bias without delay.

With the gate at the source potential in the off phase, the gate-to-body voltage is $-V_F$. For $U=-V_F-V_{FB}>0$, where $V_{FB}$ is the flat-band voltage, the surface band bending $\psi$ relative to the body obeys
$$U=\psi+\sqrt{V_\gamma\psi},\qquad \sqrt\psi=\sqrt{\frac{V_\gamma}{4}+U}-\sqrt{\frac{V_\gamma}{4}}.\tag{11}$$
Here $V_\gamma=2q\epsilon_sN_A/C_{ox}^2$, with $q$ the elementary charge, $\epsilon_s$ the semiconductor permittivity and $C_{ox}$ the oxide capacitance per area.

The electron quasi-Fermi level at the trap is aligned with the source and the hole quasi-Fermi level with the body. With thermal voltage $V_T=k_BT_L/q$ at lattice temperature $T_L$ and intrinsic density $n_i$, the surface electron and hole densities are
$$n_s=\frac{n_i^2}{N_A}e^{(\psi+V_F)/V_T},\qquad h_s=N_Ae^{-\psi/V_T}.\tag{12}$$
Equation (11) gives $d\psi/dV_F=-1/[1+\tfrac12\sqrt{V_\gamma/\psi}]$, which lies between $-1$ and 0. Forward bias thus raises both densities.

The trap lies at the interface and exchanges carriers with both bands. Its capture coefficients $k_n,k_p$ and its level relative to the surface band edges do not depend on bias. Detailed balance fixes the emission terms through $n_1$, the electron density at which the Fermi level would coincide with the effective trap level, and $h_1=n_i^2/n_1$:
$$c=k_nn_s+k_ph_1,\qquad e=k_nn_1+k_ph_s.\tag{13}$$
Capturing a hole empties the trap. The forward bias therefore enlarges $e_{off}$ through $k_ph_s$, and it also enlarges $c_{off}$ through $k_nn_s$. In the on phase, $n_s=n_{on}$ and $h_s=n_i^2/n_{on}$, with the drain bias small enough for the two quasi-Fermi levels to coincide.

## 8. Numerical illustration

The model transistor operates at 300 K with $D=$ 0.5, $f_s=$ 100 kHz and $V_F=$ 0.6 V. The following parameters are assumed:

- Electrostatics: $V_{FB}=-$0.8 V, $V_\gamma=$ 0.1 V, $N_A=$ 10¹⁷ cm⁻³ and $n_i=$ 10¹⁰ cm⁻³.
- Trap: $n_{on}=$ 2 × 10¹⁷ cm⁻³, $n_1=$ 3 × 10¹⁷ cm⁻³, $k_n=$ 10⁻¹⁵ cm³/s, $k_p=$ 10⁻¹² cm³/s and $\Delta I=$ 10 nA.

Equations (11) and (12) give $\psi=$ 0.100 V, $h_s=$ 2.09 × 10¹⁵ cm⁻³ and $n_s=$ 5.75 × 10¹⁴ cm⁻³ in the forward-biased off phase. From (13), $e_{off}=$ 2390 s⁻¹ and $c_{off}=$ 0.575 s⁻¹, compared with $e_{on}=$ 300 s⁻¹ and $c_{on}=$ 200 s⁻¹. The averages are $\bar e=$ 1340 s⁻¹ and $\bar c=$ 100 s⁻¹.

The table compares this operation with the steady on state and with switching at $V_F=0$. Reductions are relative to the steady on state. The last column applies to the ensemble of Section 6 with the same rate ratios.

| Operation | Occupancy | Total rate (s⁻¹) | Corner (Hz) | Plateau reduction (dB) | 1/f reduction (dB) |
|---|---|---|---|---|---|
| Steady on | 0.400 | 500 | 79.6 | 0 | 0 |
| Switched, zero body bias | 0.250 | 400 | 63.7 | 6.12 | 7.09 |
| Switched, forward body bias | 0.0694 | 1450 | 230 | 16.3 | 11.7 |

Chopping accounts for 6.02 dB. The changed trap statistics add 10.3 dB to the plateau reduction with forward body bias, but 0.103 dB without it. The forward-biased plateau is
$$S(0)=\frac{4\Delta I^2D^2v}{\bar r},$$
which equals 4.47 × 10⁻²¹ A²/Hz.

The fast-switching parameter is $\varepsilon=$ 0.0145, and the sideband bound (6) at the corner is $\eta=$ 1.06 × 10⁻⁵. Integrating the finite-period covariance (2), with the periodic solution of (1) and the chopping factor, gives a plateau 1.00001 times that of (7).

Let subscripts 0 and F denote switching without and with forward body bias, and let $\Lambda=v\bar r$. Equating the two Lorentzians gives their crossing:
$$\omega_x^2=\frac{\Lambda_0\bar r_F^2-\Lambda_F\bar r_0^2}{\Lambda_F-\Lambda_0}.$$
The crossing lies at 443 Hz. Below it, forward body bias lowers the telegraph noise of this model trap relative to switching at zero body bias; above it, within the baseband range of (7), forward body bias raises that noise.